# Normal strain in coherent (111) and (001) cubic films

A band-structure calculation for a strained channel needs a unit cell, and the substrate fixes only the in-plane dimensions of that cell. If the height is neither measured nor relaxed within the calculation, it can be set from elastic constants, and one has to decide which constants are needed. For a (001) film, $C_{11}$ and $C_{12}$ are enough. For a (111) film $C_{44}$ is needed as well, and an error in it passes into the cell height and from there into the splitting of the L valleys of the conduction band.

## Assumptions and theorem

A film of a cubic crystal, with lattice constant $a_f$ when free, grows coherently on a thick, rigid cubic substrate of lattice constant $a_s$ and the same orientation. The unit vector $n$ is the film normal. We assume:

1. The strain is uniform, and every in-plane length changes by the same fraction $e_\parallel=(a_s-a_f)/a_f\neq0$. Tension is positive.
2. The upper surface carries no force.
3. The strain is small enough for linear elasticity.
4. The unstrained crystal is mechanically stable: its elastic energy is positive for every nonzero strain.

Strains $e_{ij}$ are tensor components, so $e_{xy}$ is half the engineering shear. The normal strain is $e_\perp=n\cdot e\,n$, and $r=e_\perp/e_\parallel$. We also use
$$B=\frac{C_{11}+2C_{12}}{3},\qquad C'=\frac{C_{11}-C_{12}}{2},$$
the bulk modulus and the tetragonal shear constant.

**Theorem.** Under these assumptions
$$r_{111}=-\frac{2(C_{11}+2C_{12}-2C_{44})}{C_{11}+2C_{12}+4C_{44}},\qquad r_{001}=-\frac{2C_{12}}{C_{11}}.$$
At fixed $C_{11}$ and $C_{12}$, $r_{001}$ does not depend on $C_{44}$, while $r_{111}$ increases strictly with it.

## Lemma 1: what coherence leaves free

*The strain has the form $e=e_\parallel I+\tfrac12(na^T+an^T)$, where the vector $a$ is not fixed by the substrate.*

**Proof.** Let $F_{ij}=\partial u_i/\partial x_j$ be the uniform displacement gradient. Coherence requires $Ft=e_\parallel t$ for every in-plane vector $t$. Define $a=Fn-e_\parallel n$. Then $F$ and $e_\parallel I+an^T$ act alike on $n$ and on all in-plane vectors, so they are equal. The strain is the symmetric part of $F$. ∎

Two components follow from $n\cdot n=1$ and $n\cdot t=0$:
$$e_\perp=e_\parallel+n\cdot a,\qquad t\cdot e\,n=\tfrac12\,t\cdot a .$$
The in-plane part of $a$ is therefore a tilt of the film cell. It has not been assumed to vanish.

## Lemma 2: the elastic energy and stability

In cubic axes the energy density is
$$U=\tfrac12C_{11}\sum_i e_{ii}^2+C_{12}(e_{xx}e_{yy}+e_{yy}e_{zz}+e_{zz}e_{xx})+2C_{44}(e_{xy}^2+e_{yz}^2+e_{zx}^2).$$

*With $\tau=\sum_ie_{ii}$ and $d_i=e_{ii}-\tau/3$,*
$$U=\tfrac12B\tau^2+C'\sum_i d_i^2+2C_{44}(e_{xy}^2+e_{yz}^2+e_{zx}^2).$$
*Stability is thus equivalent to $B>0$, $C'>0$ and $C_{44}>0$.*

**Proof.** The sum of products multiplying $C_{12}$ equals $\tfrac12(\tau^2-\sum_i e_{ii}^2)$. The diagonal part of $U$ is then $C'\sum_i e_{ii}^2+\tfrac12C_{12}\tau^2$. Since $\sum_i d_i=0$, we have $\sum_i e_{ii}^2=\sum_i d_i^2+\tau^2/3$. The coefficient of $\tau^2$ becomes
$$\frac{C'}{3}+\frac{C_{12}}2=\frac{C_{11}-C_{12}+3C_{12}}6=\frac B2 .$$
The volume change, the diagonal deviations and the shears can be chosen independently, so each coefficient must be positive, and this is also sufficient. ∎

## Lemma 3: the condition at the free surface

*The vector $a$ is the unique solution of $\Gamma a=-3Be_\parallel n$, where*
$$\Gamma_{ii}=C_{11}n_i^2+C_{44}(1-n_i^2),\qquad \Gamma_{ij}=(C_{12}+C_{44})n_in_j\quad(i\ne j).$$

**Proof.** The stresses are $\sigma_{xx}=C_{11}e_{xx}+C_{12}(e_{yy}+e_{zz})$ and $\sigma_{xy}=2C_{44}e_{xy}$, with the others by permutation. The part $e_\parallel I$ of the strain gives $\sigma=(C_{11}+2C_{12})e_\parallel I=3Be_\parallel I$, hence the surface force $3Be_\parallel n$ per unit area.

The remaining part has $e_{xx}=n_xa_x$ and $e_{xy}=\tfrac12(n_xa_y+n_ya_x)$. The three terms in the $x$ component of its surface force are
$$\sigma_{xx}n_x=C_{11}n_x^2a_x+C_{12}n_x(n_ya_y+n_za_z),$$
$$\sigma_{xy}n_y=C_{44}(n_xn_ya_y+n_y^2a_x),\qquad \sigma_{xz}n_z=C_{44}(n_xn_za_z+n_z^2a_x).$$
With $n_y^2+n_z^2=1-n_x^2$, their sum is
$$[C_{11}n_x^2+C_{44}(1-n_x^2)]a_x+(C_{12}+C_{44})n_x(n_ya_y+n_za_z)=(\Gamma a)_x .$$
The other components follow by permutation. Zero total force gives $3Be_\parallel n+\Gamma a=0$.

For uniqueness, note that $a\cdot\Gamma a$ is twice the energy of the strain $s=\tfrac12(na^T+an^T)$. If $s=0$, then $2sn=a+n(n\cdot a)=0$. Its product with $n$ gives $n\cdot a=0$, and so $a=0$. Thus $a\cdot\Gamma a>0$ for $a\neq0$, and $\Gamma$ can be inverted. ∎

## Lemma 4: when the film does not tilt

*Let $A=C_{11}-C_{12}-2C_{44}$. Then*
$$(\Gamma n)_i=n_i\left(C_{12}+2C_{44}+A\,n_i^2\right).$$
*The film is free of tilt if and only if $A=0$ or all nonzero $n_i^2$ are equal.*

**Proof.** Using $\sum_{j\ne i}n_j^2=1-n_i^2$,
$$(\Gamma n)_i=n_i\left[C_{11}n_i^2+C_{44}(1-n_i^2)+(C_{12}+C_{44})(1-n_i^2)\right],$$
and collecting the terms in $n_i^2$ gives the formula. No tilt means that $a$ is parallel to $n$. Since $\Gamma a$ is a nonzero multiple of $n$, this holds if and only if $\Gamma n=\lambda n$ for some number $\lambda$. The bracket must then have the same value for every nonzero $n_i$. ∎

The tilt-free normals of an elastically anisotropic crystal are therefore those of type (001), (110) and (111). For them $a=-(3Be_\parallel/\lambda)n$, and
$$r=1+\frac{n\cdot a}{e_\parallel}=1-\frac{3B}{\lambda}.\tag{1}$$

## Proof of the theorem

For (111), each $n_i^2=1/3$, and Lemma 4 gives
$$\lambda_{111}=C_{12}+2C_{44}+\frac{C_{11}-C_{12}-2C_{44}}3=\frac{C_{11}+2C_{12}+4C_{44}}3 .$$
Insertion in (1), with $3B=C_{11}+2C_{12}$, yields
$$r_{111}=\frac{C_{11}+2C_{12}+4C_{44}-3(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}},$$
whose numerator is $-2(C_{11}+2C_{12}-2C_{44})$.

For (001), the one nonzero $n_i^2$ is 1. Then $\lambda_{001}=C_{12}+2C_{44}+A=C_{11}$: the two contributions of $C_{44}$ cancel. Equation (1) gives $r_{001}=1-(C_{11}+2C_{12})/C_{11}=-2C_{12}/C_{11}$.

Finally, $r_{111}=1-9B/(3B+4C_{44})$, so that at fixed $C_{11}$ and $C_{12}$
$$\frac{\partial r_{111}}{\partial C_{44}}=\frac{36B}{(3B+4C_{44})^2}>0 .\tag{2}$$
∎

**Remark: the (110) film.** Here the nonzero $n_i^2$ equal $1/2$ and $\lambda_{110}=(C_{11}+C_{12}+2C_{44})/2$. Equation (1) gives
$$r_{110}=-\frac{C_{11}+3C_{12}-2C_{44}}{C_{11}+C_{12}+2C_{44}} .$$
This orientation also involves $C_{44}$, but $C_{11}$ and $C_{12}$ do not enter through $B$ alone.

## Why the two films feel different shear constants

Without tilt, the strain is a volume part plus a shape part. With $\tau=2e_\parallel+e_\perp$ and $d=e_\perp-e_\parallel$,
$$e=\frac\tau3I+d\left(nn^T-\frac13I\right).$$

For (111), every element of $nn^T$ is $1/3$. In cubic axes the shape part has zero diagonal and off-diagonal elements $d/3$. Lemma 2 gives it the energy $2C_{44}\cdot3(d/3)^2=\tfrac23C_{44}d^2$. For (001), the shape part is diagonal with elements $-d/3,-d/3,2d/3$, and its energy is $C'(1+1+4)d^2/9=\tfrac23C'd^2$. In both cases
$$U=\tfrac12B\tau^2+\tfrac23Gd^2,\qquad G_{111}=C_{44},\quad G_{001}=C'.$$

The free surface settles where $U$ is least. Both $\tau$ and $d$ grow at unit rate with $e_\perp$, so $B\tau+\tfrac43Gd=0$, or
$$3B(2e_\parallel+e_\perp)+4G(e_\perp-e_\parallel)=0\quad\Rightarrow\quad r=-\frac{2(3B-2G)}{3B+4G}.\tag{3}$$
One formula serves both films. A normal contraction under in-plane tension reduces the volume change but increases the change of shape. The bulk modulus favours the contraction and the shear constant opposes it. The orientation decides which shear constant does so.

**Limits at fixed $B$.**

- For $G\to0$, $r\to-2$: shape costs nothing, and the volume is kept.
- For $G\to\infty$, $r\to1$: the film expands equally in all directions.
- Stability therefore confines both ratios to $-2<r<1$.
- The sign changes at $G=3B/2$. For (111) this means $C_{44}=(C_{11}+2C_{12})/2$; for (001) it means $C_{12}=0$.
- The two ratios agree if and only if $C_{44}=C'$, which is elastic isotropy, $A=0$.

**Remark: atoms inside the cell.** The constants must include the relaxation of the atoms within the cell. In diamond and zinc-blende crystals, a strain that is diagonal in cubic axes preserves three perpendicular twofold axes through each atom. No force vector is invariant under all three rotations, so no internal displacement is driven, and $C_{11}$ and $C_{12}$ are the same with or without relaxation. A (111) strain removes these axes. Relaxation can then lower the energy but cannot raise it, so a $C_{44}$ obtained with frozen fractional coordinates is never too small. By (2), any resulting error raises $r_{111}$ algebraically, so a film under tension is predicted to contract too little, and it leaves $r_{001}$ untouched.

**Remark: a loaded surface.** If a pressure $p$ acts on the film, the condition of Lemma 3 becomes $3Be_\parallel n+\Gamma a=-pn$. For a tilt-free normal, $e_\perp=e_\parallel-(3Be_\parallel+p)/\lambda$. The ratio is then no longer a property of the crystal alone.

## Consequence for the conduction valleys

Let a valley along the unit vector $k$ shift by $\Xi_d\,\tau+\Xi_u\,k\cdot e\,k$, the linear deformation-potential model. Since $e=e_\parallel I+d\,nn^T$, we have $k\cdot e\,k=e_\parallel+d(k\cdot n)^2$.

In a (111) film, the L valley along the normal has $(k\cdot n)^2=1$, and the other three have $(k\cdot n)^2=1/9$. From (3), $d=(r-1)e_\parallel=-9Be_\parallel/(3B+4C_{44})$. The normal valley therefore lies at
$$\Delta E=\tfrac89\,\Xi_u d=-\frac{8\,\Xi_uBe_\parallel}{3B+4C_{44}}\tag{4}$$
relative to the others. For $\Xi_u>0$, in-plane tension lowers it. In a (001) film all four L valleys have $(k\cdot n)^2=1/3$, and strain does not split them. In a thin (111) channel, confinement can also separate the normal valley from the other three; that effect is not included here. Also left out is piezoelectricity: in a zinc-blende (111) film the shear strain produces a polarization along the normal. For GaAs this changes $r_{111}$ by less than 1%, but at 1% strain the unscreened field is of order 200 kV/cm, about 0.1 eV across 5 nm, and it reshapes the confining potential.

## Worked example

Consider a model crystal with $C_{11}=10$, $C_{12}=4$ and $C_{44}=5$, all in units of $10^{11}$ dyn/cm², under a tension $e_\parallel=1\%$. In the same units $B=(10+8)/3=6$ and $C'=(10-4)/2=3$. Then
$$r_{111}=-\frac{2(18-10)}{18+20}=-0.421,\qquad r_{001}=-\frac{2\cdot4}{10}=-0.800 .$$
The normal strains are $-0.421\%$ and $-0.800\%$. The (111) film contracts less because its shear constant, 5, exceeds the value 3 that acts in the (001) film. Its volume grows more, by $2-0.421=1.579\%$ against $1.200\%$. In cubic axes its diagonal strains are $1.579\%/3=0.526\%$, and its shear strains are $(-0.421-1)\%/3=-0.474\%$.

Now let $C_{44}$ alone vary:

| $C_{44}$ ($10^{11}$ dyn/cm²) | $r_{111}$ | $r_{001}$ |
|---:|---:|---:|
| 1 | −1.455 | −0.800 |
| 3 | −0.800 | −0.800 |
| 5 | −0.421 | −0.800 |
| 9 | 0.000 | −0.800 |
| 15 | 0.308 | −0.800 |

The ratios meet at $C_{44}=C'=3$, and $r_{111}$ changes sign at $C_{44}=3B/2=9$. Beyond that point a film stretched in its plane also becomes thicker. Common semiconductors do not reach it: $C_{44}$ is roughly half of $3B/2$ in Si, Ge, GaAs and InAs, and still below it in diamond, so their $r_{111}$ is negative.

At $C_{44}=5$, equation (2) gives a slope of $36\cdot6/38^2=0.150$ per $10^{11}$ dyn/cm². An error of 10% in $C_{44}$, which is 0.5 in these units, thus changes $r_{111}$ by about 0.075 to first order. That is 18% of its magnitude. The valley splitting follows $d=(r-1)e_\parallel$ rather than $r$, so it changes by only $0.075/1.42\approx5\%$.

With $\Xi_u=10$ eV, equation (4) gives
$$\Delta E=-\frac{8\cdot10\cdot6\cdot0.01}{38}\ \text{eV}=-126\ \text{meV}.$$
Had the cell height been set with the (001) ratio, $d$ would have been $-1.80\%$ instead of $-1.42\%$. The splitting would then have been $\tfrac89\cdot10\cdot(-0.018)$ eV $=-160$ meV, too large in magnitude by 27% of the correct value.

**A normal that tilts.** For the (112) film of the same crystal, $n=(1,1,2)/\sqrt6$, and symmetry between $x$ and $y$ gives $a=(p,p,q)$. After multiplication by 6, the equations of Lemma 3 read
$$44p+18q=s,\qquad 36p+50q=2s,\qquad s=-\frac{108\,e_\parallel}{\sqrt6}.$$
The determinant is $44\cdot50-18\cdot36=1552$, so $p=14s/1552$ and $q=52s/1552$. Along the in-plane direction $t=(1,1,-1)/\sqrt3$ the tilt shear is
$$\tfrac12\,t\cdot a=\frac{2p-q}{2\sqrt3}=-\frac{12\,s}{1552\sqrt3}=0.197\,e_\parallel ,$$
or $0.197\%$ here. A cell vector along $n$ leans toward $t$ by $t\cdot a$, twice this tensor shear, which is $0.394\%$. For such a film a single height ratio does not specify the cell; the tilt must be supplied too.
